\section*{Question}

Two semi-infinite chains of point masses are joined end to end. Every spring, including the one at the junction, has the same constant $K$, but the masses are $M_1$ on the left and $M_2$ on the right. A vibration of angular frequency $\omega$ comes in from the left. I would like to derive the fraction of its energy that crosses the junction,
\begin{equation}
\mathcal T=\frac{\sin(k_1a)\,\sin(k_2a)}{\sin^2\!\big[(k_1+k_2)a/2\big]},
\label{claim}
\end{equation}
where $k_1$ and $k_2$ are the wave numbers on the two sides and $a$ is the spacing.

My attempt gives a transmitted amplitude whose square is not this expression. How does the energy enter? And how can the same formula contain both the acoustic mismatch result $4Z_1Z_2/(Z_1+Z_2)^2$ at low frequency and a transmission of zero at the lower of the two cutoff frequencies? I have a junction of $^{12}$C and $^{13}$C diamond in mind, so a number for that case would help.

\section*{Answer}

The squared amplitude has to be multiplied by a ratio of energy fluxes, because waves of equal amplitude carry different power in the two chains. The derivation below finds the amplitudes from the equations of motion of the two atoms at the junction, then the fluxes, and then both limits.

\subsection*{1. Premises and conventions}

The atoms are numbered by an integer $n$ and sit at $x=na$. Atoms with $n\le 0$ have mass $M_1$, and atoms with $n\ge 1$ have mass $M_2$. Each atom has one displacement $u_n$, forces are harmonic, and only nearest neighbours interact. Newton's law for atom $n$ of mass $m_n$ is then
\begin{equation}
m_n\ddot u_n=K(u_{n+1}-u_n)-K(u_n-u_{n-1}).
\label{newton}
\end{equation}

I write the physical displacement as the real part of $u_n e^{-i\omega t}$, with a complex amplitude $u_n$. Equation \eqref{newton} becomes
\begin{equation}
u_{n-1}+u_{n+1}=\left(2-\frac{m_n\omega^2}{K}\right)u_n .
\label{rec}
\end{equation}

Inside chain $i$ ($i=1,2$), insert $u_n=e^{i\theta_i n}$ with $\theta_i=k_ia$. The left side is $2\cos\theta_i\,u_n$, so
\begin{equation}
\frac{M_i\omega^2}{K}=2(1-\cos\theta_i)=4\sin^2\frac{\theta_i}{2}.
\label{disp}
\end{equation}
A real $\theta_i$ requires $\omega\le\omega_i$, where the cutoff frequency is
\begin{equation}
\omega_i=2\sqrt{K/M_i}.
\label{cut}
\end{equation}
The heavier chain has the lower cutoff. Until section 6, $\omega$ is positive and lies below both cutoffs, and I choose $0<\theta_i<\pi$. With this choice the group velocity,
\begin{equation}
\frac{d\omega}{dk_i}=a\sqrt{\frac{K}{M_i}}\,\cos\frac{\theta_i}{2},
\end{equation}
is positive, so $e^{i\theta_i n}$ travels to the right and $e^{-i\theta_i n}$ travels to the left.

\subsection*{2. Matching at the junction}

The source is on the left, so the right chain contains an outgoing wave and no incoming one. For unit incident amplitude,
\begin{equation}
u_n=
\begin{cases}
e^{i\theta_1n}+r\,e^{-i\theta_1n}, & n\le 0,\\
t\,e^{i\theta_2n}, & n\ge 1.
\end{cases}
\label{ansatz}
\end{equation}
Equation \eqref{rec} is already satisfied for $n\le -1$ and for $n\ge 2$, since those atoms and their neighbours lie in a single chain. Two equations remain, for $n=0$ and $n=1$, and there are two unknowns, $r$ and $t$.

\emph{Atom 0.} It has mass $M_1$. The left-hand expression in \eqref{ansatz}, continued to $n=1$, would satisfy \eqref{rec} at $n=0$. The actual $u_1$ satisfies the same equation with the same $u_{-1}$ and $u_0$. Hence the actual $u_1$ equals the continued value:
\begin{equation}
e^{i\theta_1}+r\,e^{-i\theta_1}=t\,e^{i\theta_2}.
\label{m1}
\end{equation}

\emph{Atom 1.} It has mass $M_2$. By the same argument, the right-hand expression continued to $n=0$ must equal the actual $u_0$:
\begin{equation}
1+r=t.
\label{m2}
\end{equation}

The common spring constant enters here: with it, both atoms next to the junction obey the equation of motion of their own bulk chain.

\subsection*{3. The amplitudes}

Let $z_i=e^{i\theta_i}$. Substituting \eqref{m2} into \eqref{m1} gives
\begin{equation}
z_1+\frac{r}{z_1}=(1+r)z_2 ,
\end{equation}
and collecting the terms in $r$ gives
\begin{equation}
r=\frac{z_2-z_1}{z_1^{-1}-z_2},\qquad
t=1+r=\frac{z_1^{-1}-z_1}{z_1^{-1}-z_2}.
\label{rt}
\end{equation}
The denominator vanishes only if $z_1z_2=1$, that is, if $\theta_1+\theta_2$ is a multiple of $2\pi$. This cannot happen for two angles strictly between $0$ and $\pi$.

For real angles, $|e^{i\alpha}-e^{i\beta}|^2=4\sin^2[(\alpha-\beta)/2]$. Applying this to each difference in \eqref{rt},
\begin{equation}
|r|^2=\frac{\sin^2[(\theta_1-\theta_2)/2]}{\sin^2[(\theta_1+\theta_2)/2]},\qquad
|t|^2=\frac{\sin^2\theta_1}{\sin^2[(\theta_1+\theta_2)/2]}.
\label{sq}
\end{equation}
The second expression is the squared amplitude that differs from \eqref{claim}.

\subsection*{4. The energy flux}

The spring between atoms $n$ and $n+1$ exerts the force $K(u_n-u_{n+1})$ on atom $n+1$. Its power on that atom is this force times $\dot u_{n+1}$. For two quantities with complex amplitudes $A$ and $B$, the time average of the product of their real parts is $\tfrac12\mathrm{Re}(AB^*)$. The velocity amplitude is $-i\omega u_{n+1}$, so the mean power passed to the right is
\begin{equation}
J=\frac12\,\mathrm{Re}\big[K(u_n-u_{n+1})\,i\omega u_{n+1}^*\big]
=\frac{K\omega}{2}\,\mathrm{Im}\,(u_n^*u_{n+1}).
\label{flux}
\end{equation}
The term with $|u_{n+1}|^2$ has dropped out because it is purely imaginary inside the bracket.

This power is the same through every bond. To see this, multiply \eqref{rec} by $u_n^*$. The right side is real, so $\mathrm{Im}(u_n^*u_{n+1})=-\mathrm{Im}(u_n^*u_{n-1})=\mathrm{Im}(u_{n-1}^*u_n)$.

In the left chain,
\begin{equation}
u_n^*u_{n+1}=e^{i\theta_1}+|r|^2e^{-i\theta_1}
+\big[r\,e^{-i(2n+1)\theta_1}+r^*e^{i(2n+1)\theta_1}\big].
\end{equation}
The square bracket is a number plus its complex conjugate and has no imaginary part. The fluxes on the two sides are therefore
\begin{equation}
J_{\rm left}=\frac{K\omega}{2}\sin\theta_1\,(1-|r|^2),\qquad
J_{\rm right}=\frac{K\omega}{2}\sin\theta_2\,|t|^2 .
\label{JJ}
\end{equation}
The incident wave alone carries $(K\omega/2)\sin\theta_1$, and the reflected wave carries the fraction $|r|^2$ of this back.

\subsection*{5. The transmission}

Define $\mathcal T$ as the transmitted flux divided by the incident flux. From \eqref{JJ} and \eqref{sq},
\begin{equation}
\mathcal T=\frac{\sin\theta_2}{\sin\theta_1}\,|t|^2
=\frac{\sin\theta_1\sin\theta_2}{\sin^2[(\theta_1+\theta_2)/2]},
\label{T}
\end{equation}
which is the formula in the question. The factor $\sin\theta_2/\sin\theta_1$ is what the squared amplitude lacks.

The reflected fraction gives an independent check. The identity $\sin^2(\alpha+\beta)-\sin^2(\alpha-\beta)=\sin2\alpha\,\sin2\beta$, with $\alpha=\theta_1/2$ and $\beta=\theta_2/2$, turns $1-|r|^2$ from \eqref{sq} into \eqref{T}. Thus $\mathcal T+|r|^2=1$, as the equality of the two fluxes in \eqref{JJ} demands.

Equation \eqref{T} is unchanged when the labels 1 and 2 are exchanged. A wave of the same frequency sent in from the right is transmitted with the same fraction.

\subsection*{6. Both limits from one ratio}

Write $\sin\theta_i=2\sin(\theta_i/2)\cos(\theta_i/2)$, expand the sine of the sum, and divide numerator and denominator of \eqref{T} by $\cos^2(\theta_1/2)\cos^2(\theta_2/2)$. With
\begin{equation}
\rho=\frac{\tan(\theta_2/2)}{\tan(\theta_1/2)}
\end{equation}
the result is
\begin{equation}
\mathcal T=\frac{4\rho}{(1+\rho)^2}.
\label{Trho}
\end{equation}
Equations \eqref{disp} and \eqref{cut} give $\sin(\theta_i/2)=\omega/\omega_i$, hence $\tan^2(\theta_i/2)=\omega^2/(\omega_i^2-\omega^2)$ and
\begin{equation}
\rho=\sqrt{\frac{\omega_1^2-\omega^2}{\omega_2^2-\omega^2}} .
\label{rho}
\end{equation}

\emph{Low frequency.} As $\omega\to0$, $\rho\to\omega_1/\omega_2=\sqrt{M_2/M_1}$. The acoustic impedance is the ratio of force amplitude to velocity amplitude in a long wave travelling to the right. The force amplitude is $K(1-e^{i\theta_i})u_n$, which tends to $-iK\theta_iu_n$, and the velocity amplitude is $-i\omega u_n$. Since $\theta_i/\omega\to\sqrt{M_i/K}$ by \eqref{disp}, the impedance is
\begin{equation}
Z_i=\lim_{\omega\to0}\frac{K\theta_i}{\omega}=\sqrt{KM_i}.
\end{equation}
So $\rho\to Z_2/Z_1$, and \eqref{Trho} becomes
\begin{equation}
\mathcal T_0=\frac{4Z_1Z_2}{(Z_1+Z_2)^2}.
\label{amm}
\end{equation}

\emph{Lower cutoff.} Let $M_2>M_1$, so that $\omega_2<\omega_1$. As $\omega$ approaches $\omega_2$ from below, the denominator in \eqref{rho} goes to zero while the numerator stays positive. Then $\rho\to\infty$ and $\mathcal T\to4/\rho\to0$, with the leading form
\begin{equation}
\mathcal T\simeq 4\sqrt{\frac{\omega_2^2-\omega^2}{\omega_1^2-\omega_2^2}} .
\label{edge}
\end{equation}
The transmission vanishes as a square root. For equal masses the argument does not apply: then $\rho=1$ and $\mathcal T=1$ at every frequency below the common cutoff.

\emph{In between.} Rewrite \eqref{rho} as
\begin{equation}
\rho^2=1+\frac{\omega_1^2-\omega_2^2}{\omega_2^2-\omega^2}.
\end{equation}
For $M_2>M_1$ this exceeds 1 and grows with $\omega$. Since $d\mathcal T/d\rho=4(1-\rho)/(1+\rho)^3$ is negative for $\rho>1$, the transmission falls steadily from $\mathcal T_0$ to zero. The two limits are the ends of one monotonic curve.

\emph{Between the cutoffs.} For $\omega_2<\omega<\omega_1$ the solution of \eqref{rec} that decays into the right chain is $u_n=t\,z_2^n$ with $z_2=-e^{-\kappa a}$, $\kappa>0$, and $M_2\omega^2/K=2(1+\cosh\kappa a)$. The matching argument and \eqref{rt} hold with this $z_2$. Because $z_2$ is real and $z_1^{-1}=z_1^*$, the numerator and denominator of $r$ have equal moduli, so $|r|=1$. All the energy returns.

\emph{Half transmission.} Setting $\mathcal T=1/2$ in \eqref{Trho} gives $\rho^2-6\rho+1=0$, whose root above 1 is $\rho_h=3+2\sqrt2$. Solving \eqref{rho} for the frequency,
\begin{equation}
\omega_h^2=\frac{\rho_h^2\,\omega_2^2-\omega_1^2}{\rho_h^2-1}.
\label{half}
\end{equation}
This is a positive frequency squared if $M_2/M_1<\rho_h^2$.

\subsection*{7. A $^{12}$C/$^{13}$C diamond junction}

Take a chain model in which each mass is one carbon atom, with $M_1=12$~amu on the left and $M_2=13.00335$~amu on the right. The model assumes the same $K$ for both isotopes. To set $K$, it also assumes that the cutoff of the $^{12}$C chain, where neighbouring atoms move in antiphase, equals the compiled TO frequency of diamond, 1332~cm$^{-1}$ (arXiv:cond-mat/0412643). Frequencies are quoted as $\tilde\nu=\omega/(2\pi c)$, with $c$ the speed of light. The results below are those of this model.

From \eqref{cut}, the spring constant is
\begin{equation}
K=\frac{M_1\omega_1^2}{4}=M_1(\pi c\tilde\nu_1)^2=314\ \mathrm{N/m},
\end{equation}
and the cutoff of the $^{13}$C chain is
\begin{equation}
\tilde\nu_2=\tilde\nu_1\sqrt{M_1/M_2}=1279.58\ \mathrm{cm}^{-1}.
\end{equation}

Now send in a wave with $\tilde\nu=1270$~cm$^{-1}$, which lies below both cutoffs. From $\theta_i=2\arcsin(\tilde\nu/\tilde\nu_i)$,
\begin{equation}
\theta_1=2.5290,\qquad \theta_2=2.8967
\end{equation}
in radians, and \eqref{T} gives
\begin{equation}
\mathcal T=\frac{\sin\theta_1\sin\theta_2}{\sin^2[(\theta_1+\theta_2)/2]}=0.807.
\end{equation}
Equation \eqref{rho} gives $\rho=2.57$, and \eqref{Trho} then returns the same transmission. The reflected fraction is 0.193.

At low frequency, \eqref{amm} gives $\mathcal T_0=0.99960$, so the reflected fraction is 0.0403 percent. The transmission falls to one half at the frequency \eqref{half}, which is $\tilde\nu_h=1277.96$~cm$^{-1}$. That is 1.62~cm$^{-1}$ below the $^{13}$C cutoff, where the transmission reaches zero.